\section*{When electron and hole Schottky barriers sum to the band gap}

\section{Two contacts that differ by a thin layer}

A model semiconductor with a gap of $1.200$ eV is joined to a metal, once as an n-type and once as a p-type sample. For a nearly abrupt contact the electron barrier is $0.700$ eV and the hole barrier is $0.500$ eV, and their sum is the gap. With a charge-free layer $3.0$ angstrom thick between the same two materials, the barriers are $0.656$ and $0.465$ eV. The sum is then $1.121$ eV, which is $0.079$ eV below the gap. The gap itself has not changed. What has changed is that the interface Fermi position now depends on the doping.

\section{The sum rule and its condition}

Let the interface be planar, with the semiconductor at $x>0$, and let each sample be in equilibrium with Fermi level $E_F$. The band edges at the semiconductor side of the interface are $E_c(0)$ and $E_v(0)$, and
\begin{equation}
E_g=E_c(0)-E_v(0)
\end{equation}
is taken to be the same in both samples. The samples also share the metal, the interface structure and the temperature. All energies are electron energies. Define the interface Fermi position
\begin{equation}
\zeta=E_F-E_v(0),
\end{equation}
with value $\zeta_n$ in the n-type sample and $\zeta_p$ in the p-type sample. The electron barrier is what an electron at the metal Fermi level needs to reach the conduction edge of the n-type sample:
\begin{equation}
\Phi_n=\left[E_c(0)-E_F\right]_n=\left[E_g+E_v(0)-E_F\right]_n=E_g-\zeta_n .
\end{equation}
The hole barrier is measured downwards from the Fermi level of the p-type sample:
\begin{equation}
\Phi_p=\left[E_F-E_v(0)\right]_p=\zeta_p .
\end{equation}
Addition gives
\begin{equation}
\Phi_n+\Phi_p=E_g+\zeta_p-\zeta_n .
\label{eq:identity}
\end{equation}
If doping leaves the interface Fermi position unchanged, then $\zeta_p=\zeta_n$ and the sum is $E_g$. Conversely, if the sum is $E_g$, equation \eqref{eq:identity} requires $\zeta_p=\zeta_n$. This proves the rule and shows that its condition is both sufficient and necessary.

Within one sample the two edge distances add to the gap by definition. The physical content of the rule lies in combining barriers from two samples with different doping, so the remaining question is when $\zeta$ is common to both.

\section{The ideal abrupt contact}

Let $\Phi_M$ be the metal work function and $\chi$ the electron affinity. In the Schottky--Mott model the local vacuum level is continuous across the interface. It lies $\Phi_M$ above $E_F$ on the metal side and $\chi$ above $E_c(0)$ on the semiconductor side, so
\begin{equation}
E_F+\Phi_M=E_c(0)+\chi .
\end{equation}
Therefore
\begin{align}
\Phi_n&=\Phi_M-\chi, \\
\zeta&=E_g-(\Phi_M-\chi)=\chi+E_g-\Phi_M\equiv\zeta_{\rm SM}, \label{eq:sm}\\
\Phi_p&=\chi+E_g-\Phi_M .
\end{align}
No doping density appears, and the condition of the sum rule is met. A fixed interface dipole that lowers the semiconductor bands by an energy $d$ changes the barriers to $\Phi_M-\chi-d$ and $\chi+E_g-\Phi_M+d$. The sum is unaffected, provided $d$ is the same in both samples. The sum rule is thus weaker than the Schottky--Mott rule: it can hold when neither barrier has its Schottky--Mott value.

Doping does change the bulk. Let $N$ be the density of ionized dopants and $N_b$ the effective density of states of the majority band, with nondegenerate carriers. Bulk neutrality for the n-type sample reads $N=N_b e^{-\xi_n/kT}$, where $\xi_n$ is the distance from $E_F$ up to the bulk conduction edge. The p-type case is the mirror image, with $\xi_p$ measured down to the bulk valence edge. Hence
\begin{equation}
\xi=kT\ln\frac{N_b}{N},\qquad
V_n=\Phi_n-\xi_n,\qquad V_p=\Phi_p-\xi_p ,
\label{eq:bending}
\end{equation}
where $V_n$ and $V_p$ are the band bendings, both positive in depletion. A change of doping alters $\xi$, and in the ideal contact the bending compensates it.

\section{Depletion charge and the measured barrier}

The algebra uses atomic units, with charge counted in units of $+e$. The electron energy is minus the electrostatic potential, so Poisson's equation with semiconductor permittivity $\varepsilon$ becomes $E_c''=4\pi\rho/\varepsilon$. In the n-type sample let $u(x)=E_c(x)-E_c(\infty)$, so that $u(0)=V$. Neglecting minority carriers, the charge density is $\rho=N(1-e^{-u/kT})$, and
\begin{equation}
u''=\frac{4\pi N}{\varepsilon}\left(1-e^{-u/kT}\right).
\end{equation}
Multiply by $u'$. Both sides are then total derivatives:
\begin{equation}
\frac{d}{dx}\,\frac{u'^2}{2}
=\frac{4\pi N}{\varepsilon}\frac{d}{dx}\left(u+kT e^{-u/kT}\right).
\end{equation}
In the bulk $u=u'=0$, and the bracket equals $kT$ there. Integration between the interface and the bulk gives
\begin{equation}
\frac{u'(0)^2}{2}=\frac{4\pi N}{\varepsilon}
\left[V-kT\left(1-e^{-V/kT}\right)\right].
\end{equation}
The space charge per area is
\begin{equation}
\sigma=\int_0^\infty\rho\,dx=\frac{\varepsilon}{4\pi}\int_0^\infty u''\,dx
=-\frac{\varepsilon}{4\pi}u'(0).
\end{equation}
It is positive, because $u$ falls into the bulk. Squaring and inserting $u'(0)^2$ yields
\begin{equation}
\sigma^2=\frac{\varepsilon N}{2\pi}
\left[V-kT\left(1-e^{-V/kT}\right)\right].
\label{eq:charge}
\end{equation}
For the p-type sample define $u=E_v(\infty)-E_v(x)$. The charge density is now $-N(1-e^{-u/kT})$, while $u''=-4\pi\rho/\varepsilon$. The two signs cancel in the equation for $u$, so \eqref{eq:charge} holds again, with $\sigma<0$.

Without a layer between metal and semiconductor, this charge allows each barrier to be found from a capacitance. Let $V_R$ be the reverse bias expressed as an energy. In the ideal contact the barrier seen from the metal is fixed, so the bending becomes $V+V_R$. When this is much larger than $kT$, the exponential can be dropped:
\begin{equation}
\sigma^2=\frac{\varepsilon N}{2\pi}(V+V_R-kT).
\end{equation}
Differentiation with respect to $V_R$, with $C=d|\sigma|/dV_R$ per area, gives $2|\sigma|C=\varepsilon N/2\pi$, or $C=\varepsilon N/(4\pi|\sigma|)$. Hence
\begin{equation}
\frac{1}{C^2}=\frac{16\pi^2\sigma^2}{\varepsilon^2N^2}
=\frac{8\pi}{\varepsilon N}(V+V_R-kT).
\label{eq:cv}
\end{equation}
The straight line reaches zero at $V_R=-(V-kT)$. One adds $kT$ to the magnitude of this intercept to obtain $V$, and then adds $\xi$ to obtain the barrier.

In the example $kT=0.025$ eV, $N_b=2\times10^{-5}$ and $N=10^{-7}$ angstrom$^{-3}$, so $\xi=0.025\ln 200=0.1325$ eV for both dopings. The affinity is $4.00$ eV and the work function $4.70$ eV. Capacitances obtained from a numerical solution of Poisson's equation with both carrier types give bendings of $0.568$ and $0.368$ eV. To two decimals,
\begin{equation}
\Phi_n=0.13+0.57=0.70\ {\rm eV},\qquad
\Phi_p=0.13+0.37=0.50\ {\rm eV}.
\end{equation}
The sum is $1.200$ eV, or $0.0441$ hartree. With a work function of $4.60$ eV both barriers become $0.600$ eV. The metal has moved each barrier by $0.100$ eV in opposite directions and left the sum in place.

\section{How a layer breaks the condition}

Now put a charge-free layer of thickness $\delta$ and permittivity $\varepsilon_i$ between metal and semiconductor. At the semiconductor surface allow interface states with constant density $D_s$ per area and energy, neutral when filled up to $E_v(0)+\zeta_0$. In equilibrium they are filled up to $E_F$, and their charge is
\begin{equation}
\sigma_s=-D_s(\zeta-\zeta_0).
\end{equation}
The minus sign expresses that filling beyond neutrality adds electrons.

The total charge on the semiconductor side is $Q=\sigma+\sigma_s$, and the metal surface carries $-Q$. For $Q>0$ the electric field in the layer points towards the metal and has magnitude $4\pi Q/\varepsilon_i$. The electrostatic potential is therefore higher at the semiconductor, and the electron energy is lower there, by $\kappa Q$ with
\begin{equation}
\kappa=\frac{4\pi\delta}{\varepsilon_i}.
\end{equation}
The conduction edge at the interface follows this drop, $E_c(0)-E_F=\Phi_M-\chi-\kappa Q$. Subtracting from $E_g$ and using \eqref{eq:sm},
\begin{equation}
\zeta=\zeta_{\rm SM}+\kappa\sigma-\kappa D_s(\zeta-\zeta_0).
\end{equation}
Collect the terms in $\zeta$ on the left:
\begin{equation}
(1+\kappa D_s)\zeta=\zeta_{\rm SM}+\kappa\sigma+\kappa D_s\zeta_0 .
\end{equation}
With $S=1/(1+\kappa D_s)$, so that $\kappa D_s/(1+\kappa D_s)=1-S$, this becomes
\begin{equation}
\zeta=\bar\zeta+S\kappa\sigma,\qquad
\bar\zeta=S\zeta_{\rm SM}+(1-S)\zeta_0 .
\label{eq:zeta}
\end{equation}
The first part, $\bar\zeta$, is common to both samples. The second carries the doping dependence, because $\sigma_n>0$ and $\sigma_p<0$. Insertion into \eqref{eq:identity} gives
\begin{equation}
E_g-(\Phi_n+\Phi_p)=S\kappa\left(\sigma_n+|\sigma_p|\right).
\label{eq:deficit}
\end{equation}
In this model, with both samples depleted and $\delta>0$, the sum lies below the gap.

For the $3.0$ angstrom layer with $\varepsilon_i=1$ and no interface states, the factor $e^2/4\pi\epsilon_0=14.40$ eV angstrom restores the units:
\begin{equation}
\kappa=4\pi\times14.40\times3.0=543\ {\rm eV\,angstrom^2}.
\end{equation}
The depletion charges are $8.13\times10^{-5}$ and $-6.39\times10^{-5}$ angstrom$^{-2}$. Equation \eqref{eq:deficit} with $S=1$ then gives
\begin{equation}
543\times(8.13+6.39)\times10^{-5}=0.079\ {\rm eV},
\end{equation}
which is the shortfall found at the start. Of this, $0.044$ eV comes from the electron barrier and $0.035$ eV from the hole barrier. In all five layer cases of the numerical output, the Poisson solution and the formulas agree within $10^{-4}$ eV for each barrier and for the deficit.

A capacitance intercept does not reveal this shortfall. Without interface states, the bending and the drop in the layer share the applied bias, so for the n-type sample $V+\kappa|\sigma|=\Phi_M-\chi-\xi_n+V_R$, where $V$ now denotes the bending under bias. The layer adds $\kappa$ to $1/C$, which gives $1/C=4\pi|\sigma|/(\varepsilon N)+\kappa$. Squaring and using \eqref{eq:charge} without the exponential yields
\begin{equation}
\frac{1}{C^2}=\frac{8\pi}{\varepsilon N}\left(\Phi_M-\chi-\xi_n+V_R-kT\right)+\kappa^2 .
\end{equation}
The intercept thus returns the Schottky--Mott barrier, raised by $\varepsilon N\kappa^2/8\pi$, and not the actual barrier. The same holds for the p-type sample. For the $3.0$ angstrom layer the increase is $0.001$ eV, so the intercepts give $0.701$ and $0.501$ eV, and their sum is close to the gap although $\zeta$ differs between the samples.

\section{Three ways to recover the rule}

\subsection{Thin layer}
For $\delta\to0$ at fixed $D_s$, $\kappa\to0$ and $S\to1$ while the charges stay finite. The deficit vanishes, and both barriers return to their Schottky--Mott values. This is a limit of the model, and with interface states it is approached slowly: at $\delta=0.3$ angstrom, $D_s=0.01$ eV$^{-1}$ angstrom$^{-2}$ and $\zeta_0=0.40$ eV the barriers are still $0.732$ and $0.463$ eV. A real metal screens over a finite length, of order half an angstrom, which acts as a residual layer; $\delta=0.5$ angstrom with $\varepsilon_i=1$ and no interface states leaves a deficit of $0.014$ eV. Intimate contacts on common semiconductors are therefore not expected to reach the Schottky--Mott values. At $\delta=0.3$ angstrom without interface states the deficit is $0.0082$ eV. This is slightly more than a tenth of the reference value, because the bands lose less bending to the layer and the depletion charges are larger.

\subsection{Weak doping}
At fixed bending $\sigma$ is proportional to $\sqrt N$. Lowering both dopings by a factor of $100$ would thus reduce the charge tenfold. The computed electron-side charge falls from $8.13\times10^{-5}$ to $7.49\times10^{-6}$ angstrom$^{-2}$, a factor of $10.9$. The excess over ten follows from \eqref{eq:bending}: weaker doping increases $\xi$ and leaves less bending. The deficit drops to $0.0070$ eV. The density cannot be lowered indefinitely within this treatment, since $\xi_p$ eventually reaches the hole barrier and depletion ends in the p-type sample. In the n-type sample, whose barrier exceeds half the gap, minority holes at the interface become important instead.

\subsection{Many interface states}
At fixed $\delta$ and large $D_s$,
\begin{equation}
S\kappa=\frac{\kappa}{1+\kappa D_s}\longrightarrow\frac{1}{D_s},
\end{equation}
so the deficit tends to zero as $D_s$ grows. Making $\kappa D_s$ large by thickening the layer at fixed $D_s$ is not enough, because $S\kappa$ then approaches the nonzero value $1/D_s$.

With $D_s=0.01$ eV$^{-1}$ angstrom$^{-2}$ and $\zeta_0=0.40$ eV, $S=0.156$ and the barriers are $0.777$ and $0.411$ eV. They differ from their Schottky--Mott values by $0.077$ and $0.089$ eV, yet the sum misses the gap by only $0.0125$ eV, because the two shifts have opposite signs. For $D_s=0.10$ in the same units the deficit is $0.0015$ eV, in line with the estimate
\begin{equation}
\frac{\sigma_n+|\sigma_p|}{D_s}
=\frac{(9.21+5.69)\times10^{-5}}{0.10}=0.0015\ {\rm eV}.
\end{equation}
If the actual barriers $\Phi_n$ and $\Phi_p$ are known, a sum close to the gap therefore means that the interface Fermi position is nearly common to both samples. It does not show that the interface is free of states. Barriers from capacitance intercepts do not allow this conclusion when a layer may be present.

\section{Barriers read from a current}

A carrier that crosses the contact is attracted by its image in the metal. This energy belongs to the individual carrier and is not part of the mean potential in Poisson's equation. For a perfectly screening metal directly beside the semiconductor, and with the static $\varepsilon$, a carrier at distance $x$ is $2x$ from its image and feels the force $1/(4\varepsilon x^2)$. Integration from infinity gives the energy $-1/(4\varepsilon x)$, for electrons and holes alike. Close to the interface the band edge is linear, with slope set by $F=4\pi|\sigma|/\varepsilon$, so the carrier energy is
\begin{equation}
U(x)=\Phi-Fx-\frac{1}{4\varepsilon x}.
\end{equation}
Setting $U'=-F+1/(4\varepsilon x^2)=0$ gives $x_m=1/(2\sqrt{\varepsilon F})$. At this point the last two terms are equal, each being $-\tfrac12\sqrt{F/\varepsilon}$, and
\begin{equation}
U(x_m)=\Phi-\sqrt{F/\varepsilon}.
\label{eq:image}
\end{equation}

For the electron barrier of the nearly abrupt contact, $\varepsilon=12$ and $F=1.279\times10^{-3}$ eV/angstrom, so the lowering is $\sqrt{14.40\times1.279\times10^{-3}/12}=0.039$ eV. The hole barrier is lowered by $0.035$ eV. The lowered barriers sum to $1.126$ eV, although $\zeta$ is common to both samples to the accuracy of the calculation. This shortfall is about as large as that of the $3.0$ angstrom layer, and the sum alone cannot tell the two causes apart. In a contact without a layer, the lowering must be added back, with each sample's own field, before \eqref{eq:identity} is used to compare interface Fermi positions. This correction assumes purely thermionic emission. Tunnelling through the rounded top lowers the apparent barriers further: a WKB estimate for this profile gives about $0.008$ and $0.005$ eV for an effective mass of $0.2$ electron masses, and about $0.003$ and $0.002$ eV for a mass of $0.5$. Equation \eqref{eq:image} does not carry over to a contact with a layer. The metal is then farther away, and if the layer has a lower permittivity than the semiconductor, the polarization charge at their boundary repels the carrier.

\section{Implementation}

Equation \eqref{eq:zeta} is implicit, since $\sigma$ depends on $\zeta$ through $V_n=E_g-\zeta-\xi_n$ or $V_p=\zeta-\xi_p$. Solve, for each sample separately,
\begin{equation}
f(\zeta)=\zeta-\bar\zeta-S\kappa\,\sigma(\zeta)=0 .
\end{equation}
By \eqref{eq:charge}, $|\sigma|$ grows with $V$. For the n-type sample $\sigma$ therefore falls as $\zeta$ rises. For the p-type sample $|\sigma|$ rises with $\zeta$ but $\sigma$ is negative, so $\sigma$ falls again. In both cases $f$ increases and has at most one root in the depletion range. If
\begin{equation}
\xi_p<\bar\zeta<E_g-\xi_n ,
\end{equation}
the root is bracketed by $[\bar\zeta,\,E_g-\xi_n]$ for n-type and by $[\xi_p,\,\bar\zeta]$ for p-type, because $f$ has opposite signs at the two ends. Bisection is then safe.

In eV and angstrom, multiply $\kappa$, $F$ and the ratio under the root in \eqref{eq:image} by $14.40$ eV angstrom, and divide the right side of \eqref{eq:charge} by it. The position of the maximum becomes $x_m=\tfrac12\sqrt{14.40/(\varepsilon F)}$. In the capacitance formulas the factor multiplies $8\pi/(\varepsilon N)$, so the intercept increase $\varepsilon N\kappa^2/8\pi$, with $\kappa$ already converted, is divided by it. The charge formula also requires the minority carrier density at the interface to be small compared with $N$. At weak doping this can fail even when the Fermi level there is far from the minority band edge. If the condition is not met, \eqref{eq:charge} should be replaced by a solution with both carriers. Equation \eqref{eq:identity} remains valid in that case, since it rests on the definitions of the barriers and on a common gap.

\section*{Computed results}
\begin{verbatim}
Coulomb constant e^2/(4 pi eps0) = 14.3996 eV angstrom
gap = 1.20 eV, affinity = 4.00 eV, kT = 0.025 eV
permittivity: semiconductor 12, layer 1
band density of states = 2.0e-05 angstrom^-3
doping, n and p = 1.0e-07 angstrom^-3
bulk offset xi = 0.1325 eV
neutrality level zeta_0 = 0.40 eV
Nearly abrupt contact, barriers from simulated 1/C^2 intercepts:
 work function 4.70 eV: bending n 0.568 eV, p 0.368 eV
  PHI_n = 0.700 eV, PHI_p = 0.500 eV, sum = 1.200 eV
  sum in atomic units = 0.04410 hartree
 work function 4.60 eV: bending n 0.468 eV, p 0.468 eV
  PHI_n = 0.600 eV, PHI_p = 0.600 eV, sum = 1.200 eV
Contacts with a layer, work function 4.70 eV:
 reference: delta = 3.0 angstrom, D_s = 0.00 eV^-1 angstrom^-2, N = 1e-07 angstrom^-3
  S = 1.0000, kappa = 542.85 eV angstrom^2, sigma_n = 8.130e-05, sigma_p = -6.390e-05 angstrom^-2
  solver: PHI_n = 0.6559, PHI_p = 0.4653, sum = 1.1212, deficit = 0.0788 eV
  formula: deficit = 0.0788 eV
 thin layer: delta = 0.3 angstrom, D_s = 0.00 eV^-1 angstrom^-2, N = 1e-07 angstrom^-3
  S = 1.0000, kappa = 54.29 eV angstrom^2, sigma_n = 8.447e-05, sigma_p = -6.704e-05 angstrom^-2
  solver: PHI_n = 0.6954, PHI_p = 0.4964, sum = 1.1918, deficit = 0.0082 eV
  formula: deficit = 0.0082 eV
 weak doping: delta = 3.0 angstrom, D_s = 0.00 eV^-1 angstrom^-2, N = 1e-09 angstrom^-3
  S = 1.0000, kappa = 542.85 eV angstrom^2, sigma_n = 7.493e-06, sigma_p = -5.456e-06 angstrom^-2
  solver: PHI_n = 0.6959, PHI_p = 0.4970, sum = 1.1930, deficit = 0.0070 eV
  formula: deficit = 0.0070 eV
 interface states: delta = 3.0 angstrom, D_s = 0.01 eV^-1 angstrom^-2, N = 1e-07 angstrom^-3
  S = 0.1556, kappa = 542.85 eV angstrom^2, sigma_n = 9.063e-05, sigma_p = -5.795e-05 angstrom^-2
  solver: PHI_n = 0.7768, PHI_p = 0.4107, sum = 1.1875, deficit = 0.0125 eV
  formula: deficit = 0.0125 eV
 strong pinning: delta = 3.0 angstrom, D_s = 0.10 eV^-1 angstrom^-2, N = 1e-07 angstrom^-3
  S = 0.0181, kappa = 542.85 eV angstrom^2, sigma_n = 9.212e-05, sigma_p = -5.686e-05 angstrom^-2
  solver: PHI_n = 0.7973, PHI_p = 0.4013, sum = 1.1985, deficit = 0.0015 eV
  formula: deficit = 0.0015 eV
Image force, nearly abrupt contact, work function 4.70 eV:
 electron: field = 1.279e-03 eV/angstrom, maximum at 15.5 angstrom
  lowering: profile 0.0390 eV, formula 0.0392 eV
 hole: field = 1.016e-03 eV/angstrom, maximum at 17.4 angstrom
  lowering: profile 0.0347 eV, formula 0.0349 eV
 sum of lowered barriers = 1.1263 eV
\end{verbatim}
